# Mode softening needed to equalise the 2H and 1T′ free energies

**The situation.** A monolayer of composition MX$_2$ can take the 2H or the 1T′ structure. The static energy of 1T′, with all atoms at rest in their equilibrium positions, lies $\Delta E=40$ meV per MX$_2$ unit above that of 2H. Unless a part says otherwise, both crystals are stoichiometric, free of stress and harmonic, their vibrations are classical, and electronic excitations are ignored.

Every difference $\Delta$ means 1T′ minus 2H, per MX$_2$ unit. Primes mark 1T′ frequencies. Uniform softening by a fraction $s$ means $\omega_i'=r\,\omega_i$ for every mode, with $r=1-s$. It is a fall in frequency, not in force constant. Energies are in meV and $k_B$ is Boltzmann's constant. At $T=1100$ K, $k_BT=94.79$ meV.

## Part (a): Free energy of the vibrations

*Count the vibrational modes per MX$_2$ unit in each phase. Derive the free energy of one classical oscillator and hence $\Delta F$ for arbitrary frequencies.*

**Answer.** An MX$_2$ unit has three atoms, each with three displacements. A crystal of $N$ units therefore has $9N$ modes, three of which are rigid translations. Per unit this leaves $9-3/N$, which tends to nine in a large crystal. The 1T′ cell holds two units and so has eighteen branches, but its Brillouin zone contains half as many wavevectors for the same $N$. The count is again nine per unit.

In a normal coordinate $x$ with mass $m$ and momentum $p$, one mode has the energy

$$H=\frac{p^2}{2m}+\frac{m\omega^2x^2}{2}.$$

Its classical partition function, with one state per phase-space area $h=2\pi\hbar$, is a product of two Gaussian integrals. Using $\int e^{-au^2}du=\sqrt{\pi/a}$ for each,

$$Z=\frac1h\sqrt{2\pi mk_BT}\,\sqrt{\frac{2\pi k_BT}{m\omega^2}}
=\frac{2\pi k_BT}{h\omega}=\frac{k_BT}{\hbar\omega}.$$

The mass has cancelled. The free energy is

$$F=-k_BT\ln Z=k_BT\ln\frac{\hbar\omega}{k_BT}.$$

A softer mode has a lower free energy because it explores more phase space at the same temperature. Subtracting the phases mode by mode removes $\hbar$ and $k_BT$ from the logarithms:

$$\Delta F=\Delta E+k_BT\sum_{i=1}^{9}\ln\frac{\omega_i'}{\omega_i}.$$

The sum stands for nine branches, each averaged over the zone. Since a sum of logarithms is the logarithm of a product, it does not matter which mode of one phase is paired with which mode of the other. As the crystals are free of stress, equal $F$ is also the condition for phase equilibrium.

## Part (b): The uniform softening

*Find the uniform softening that makes the two free energies equal at 1100 K. Compare it with its first-order estimate and give the corresponding change of the force constants.*

**Answer.** With all nine ratios equal to $r$, the condition $\Delta F=0$ reads

$$\Delta E+9k_BT\ln r=0.$$

Dividing by $9k_BT$ and exponentiating gives $r=e^{-\Delta E/(9k_BT)}$, so

$$\boxed{s=1-\exp\left(-\frac{\Delta E}{9k_BT}\right)}.$$

At 1100 K, $9k_BT=853.1$ meV. The exponent has magnitude $40/853.1=0.04689$, hence

$$r=e^{-0.04689}=0.9542,\qquad s=0.0458.$$

The required softening is about **4.6 percent**. Direct numerical integration over phase space, for nine modes with energies between 8 and 36 meV, followed by a search for the zero of $\Delta F$, also gives 4.580 percent.

Let $y=\Delta E/(9k_BT)$. Then $1-e^{-y}=y-y^2/2+\dots$. The first term gives 4.69 percent, and the second subtracts 0.11 percentage points. The energy gap is small compared with the total thermal energy scale of nine modes, which is why a modest softening suffices.

A force constant is proportional to $\omega^2$ at fixed mass. Its fractional fall is $1-r^2=1-0.9542^2=0.0895$, or about 9.0 percent.

The result inherits the uncertainty of $\Delta E$. At the same temperature, 30 meV would require 3.5 percent and 50 meV would require 5.7 percent.

## Part (c): Direction of the transition and unequal softening

*Keep the softening from part (b) fixed as $T$ changes. Which phase is stable on each side of 1100 K, and what is the latent heat? Then suppose that three of the nine branches soften equally, throughout the zone, and the other six do not change. How much must the three soften?*

**Answer.** At fixed $r$, the free-energy difference is linear in temperature:

$$\Delta F(T)=\Delta E+9k_BT\ln r.$$

The entropy difference follows by differentiation,

$$\Delta S=-\frac{d\Delta F}{dT}=-9k_B\ln r>0,$$

because $r<1$. At the crossing temperature, $\Delta F=0$ implies $\Delta S=\Delta E/T$. Numerically this is $40/1100=0.0364$ meV/K, or $0.422\,k_B$ per unit.

At 1000 K, $\Delta F=40-36.36=+3.64$ meV, so 2H is stable. At 1200 K, $\Delta F=40-43.64=-3.64$ meV, so 1T′ is stable. Heating favours the phase with softer modes.

The latent heat is $T\Delta S=40$ meV per unit. This agrees with equipartition: each classical oscillator has mean energy $k_BT$ whatever its frequency, so the vibrational energies of the phases cancel and $\Delta U=\Delta E$. The softening supplies entropy, not energy.

If three ratios equal $r_3$ and six equal one, the equilibrium condition is

$$\Delta E+3k_BT\ln r_3=0,\qquad
s_3=1-e^{-\Delta E/(3k_BT)}.$$

Here $3k_BT=284.4$ meV, giving $s_3=1-e^{-0.1407}=0.131$. The three branches must soften by 13.1 percent.

In general, equilibrium fixes the product of the nine ratios, and therefore their geometric mean, at 0.9542. It does not fix the individual frequencies. The arithmetic mean of positive numbers is at least as large as their geometric mean, so the average fractional softening can be smaller than in the uniform case. Here it is $3\times13.1/9=4.4$ percent.

## Part (d): Is the classical limit good enough?

*Represent the 2H vibrations by modes of 8, 10, 12, 15, 15, 21, 29, 29 and 36 meV. Find the leading quantum correction at 1100 K. What changes if the quoted 40 meV already includes the difference in zero-point energy? What softening would equalise the free energies as $T\to0$ if 40 meV is the static difference?*

**Answer.** For a quantum oscillator, put $x=\hbar\omega/k_BT$. Summing the geometric series over levels $(n+\tfrac12)\hbar\omega$,

$$Z=\sum_{n=0}^{\infty}e^{-(n+1/2)x}
=\frac{e^{-x/2}}{1-e^{-x}}=\frac{1}{2\sinh(x/2)}.$$

Hence $F=k_BT\ln[2\sinh(x/2)]$. For small $x$, $2\sinh(x/2)=x(1+x^2/24+\dots)$, and therefore

$$F=k_BT\ln\frac{\hbar\omega}{k_BT}+\frac{(\hbar\omega)^2}{24k_BT}+\dots$$

There is no term linear in $\hbar\omega$. The zero-point energy is contained in the full expression and is cancelled at this order by the thermal part. Adding $\hbar\omega/2$ to the classical free energy would therefore be wrong.

The squares of the listed mode energies sum to 4177 meV$^2$. At the softening from part (b), the correction to $\Delta F$ is

$$\frac{(r^2-1)\sum_i(\hbar\omega_i)^2}{24k_BT}
=-\frac{0.0895\times4177}{24\times94.79}\ \text{meV}
\approx-0.16\ \text{meV}.$$

The largest $x$ is 0.38, so the expansion is reasonable. Solving with explicit sums over the quantum levels gives $s=4.56$ percent, a change of about 0.02 percentage points.

The convention for $\Delta E$ matters more. If 40 meV includes zero-point energy, then

$$40\ \text{meV}=\Delta E_{\rm static}
+\frac12\sum_i(\hbar\omega_i'-\hbar\omega_i)
=\Delta E_{\rm static}-\frac{s}{2}\sum_i\hbar\omega_i.$$

The mode energies sum to 175 meV, so $\Delta E_{\rm static}=40+87.5\,s$ in meV. This static value must enter the equilibrium condition together with the full quantum free energies. The numerical solution is $s=5.05$ percent, for which $\Delta E_{\rm static}=40+87.5\times0.0505=44.4$ meV.

As $T\to0$, each oscillator has $F\to\hbar\omega/2$. With 40 meV again taken as static, equality requires

$$40-87.5\,s=0,\qquad s=0.457.$$

Thus 46 percent softening would be needed for this spectrum. The classical formula would instead give $s\to1$, because it is being used where $k_BT$ is no longer large compared with the mode energies.

## Part (e): Electronic entropy

*Let 1T′ be metallic, with a constant density of states $g$ per unit, both spins included, over many $k_BT$ on either side of the Fermi level. Find its thermal electronic free energy. Evaluate the effect on $s$ at 1100 K for $g=0.5$ and $1.0$ eV$^{-1}$. Is the corresponding term in 2H important if its gap is 0.8 eV and its band-edge density of states is 1.0 eV$^{-1}$?*

**Answer.** Symmetry keeps the chemical potential at the middle of the spectrum, which is taken as zero energy. A state at energy $\epsilon>0$ is empty or filled, with weights 1 and $e^{-\epsilon/k_BT}$. It contributes $-k_BT\ln(1+e^{-\epsilon/k_BT})$. A hole at $-\epsilon$ contributes the same amount relative to the filled ground state. Because the chemical potential is zero, the grand potential equals the free energy. For the metal,

$$F_{\rm el}=-2gk_BT\int_0^\infty\ln(1+e^{-\epsilon/k_BT})\,d\epsilon
=-2g(k_BT)^2\int_0^\infty\ln(1+e^{-u})\,du.$$

Expanding the logarithm and integrating term by term gives

$$\int_0^\infty\ln(1+e^{-u})\,du
=\sum_{n=1}^{\infty}\frac{(-1)^{n+1}}{n^2}=\frac{\pi^2}{12},$$

so that

$$F_{\rm el}=-\frac{\pi^2}{6}g(k_BT)^2.$$

For $g=0.5$ eV$^{-1}$ this is $-7.4$ meV. The vibrations then have to offset $40-7.4=32.6$ meV, and the formula of part (b) gives $s=3.75$ percent. For $g=1.0$ eV$^{-1}$ the term is $-14.8$ meV and $s=2.9$ percent.

For a symmetric gap $E_g$, the lower limit of the energy integral becomes $E_g/2$. When $E_g/2\gg k_BT$, $\ln(1+e^{-\epsilon/k_BT})\approx e^{-\epsilon/k_BT}$, and

$$F_{\rm el}\approx-2g(k_BT)^2e^{-E_g/(2k_BT)}.$$

For the stated 2H values, numerical integration gives $-0.26$ meV. It offsets little of the metallic term.

If the softening is instead held at 4.58 percent and $g=0.5$ eV$^{-1}$ is included for 1T′, the crossing moves from 1100 K to 949 K. Electronic entropy is thus a substantial correction in this model.

## Part (f): Expansion, vacancies and a real material

*Estimate the effects of a difference in thermal expansion and of tellurium vacancies. Take an area stiffness of 50 N/m, an area of 0.1073 nm$^2$ per unit and a linear expansion coefficient of $7\times10^{-6}$ K$^{-1}$ for 2H. Assume that 1T′ expands 20 percent more, with the same stiffness. Separately, assume 0.02 vacancies per unit in both phases, each costing 0.5 eV less in 1T′. What do the results imply for MoTe$_2$?*

**Answer.** Let $\varepsilon$ be the area strain from the static equilibrium area, and let the mode frequencies fall on average by a fraction $\gamma\varepsilon$. To leading order, the strain-dependent free energy is

$$F(\varepsilon)=\frac12\kappa\varepsilon^2-9\gamma k_BT\,\varepsilon,$$

where $\kappa$ is stiffness times area per unit. Setting the derivative to zero gives $\kappa\varepsilon_*=9\gamma k_BT$. Substitution then gives

$$F(\varepsilon_*)=\frac12\kappa\varepsilon_*^2-\kappa\varepsilon_*^2
=-\frac12\kappa\varepsilon_*^2.$$

The data give $\kappa=33.5$ eV. Taking the coefficient as constant from zero to 1100 K, $\varepsilon_*=2\times7\times10^{-6}\times1100=0.0154$. If both phases expanded equally, the free energy of each would fall by about 4.0 meV, and this would cancel in the difference. With 20 percent more strain in 1T′, the difference is

$$-3.97\,(1.2^2-1)\ \text{meV}=-1.75\ \text{meV}.$$

The required softening, now measured between the phases at their static areas, falls to 4.4 percent. Between the expanded crystals at 1100 K the frequencies differ by more, about 4.8 percent, because expansion softens 1T′ more than 2H.

For isolated vacancies at equal concentration and with equal configurational entropy, the shift is concentration times the difference in formation energy: $0.02\times(-500)=-10$ meV. Alone, this lowers $s$ to 3.5 percent. A vacancy that cost more in 1T′ would have the opposite effect.

The 40 meV and 1100 K lie in the regime of MoTe$_2$, whose bulk 2H form gives way to 1T′ on heating at roughly this temperature. The mode energies, densities of states, gap, lattice size, stiffness and expansion coefficient used above are rough values for that regime; the extra expansion and the vacancy data are assumptions made to size the effects. Real 1T′ MoTe$_2$ breaks the assumption of no electronic excitations. With the constant densities of states of part (e), these lower the required softening to about 3 to 4 percent. The real density of states varies over the several $k_BT$ that matter at 1100 K, so this range holds only for the assumed constant values; a figure for the real material needs its computed density of states. Real samples can also lose tellurium when hot, and a bulk crystal has interlayer coupling absent from this monolayer model. The 4.6 percent is therefore the answer to the stated vibrational problem, not a prediction of the measured phonon shift. The numerical output below lists the values for each separate correction.

## Numbers as computed

```
Static energy, 1T' minus 2H: 40.0 meV/unit
Temperature: 1100 K
Modes per MX2 unit: 9
Thermal energy kT: 94.791 meV
Nine kT: 853.12 meV
E/(9kT), first-order softening: 4.689 %
Frequency ratio 1T'/2H: 0.95420 (no unit)
Uniform softening, formula: 4.580 %
Uniform softening, phase-space root: 4.580 %
Force-constant softening: 8.951 %
Softening if only three modes soften: 13.122 %
Free-energy difference at 1000 K: 3.636 meV/unit
Free-energy difference at 1200 K: -3.636 meV/unit
Transition entropy: 0.03636 meV/K/unit
Transition entropy / k: 0.4220 (no unit)
Latent heat: 40.000 meV/unit
Softening for E = 30 meV: 3.455 %
Softening for E = 50 meV: 5.692 %
Rough mode energies: 8 10 12 15 15 21 29 29 36 meV
Largest mode energy / kT: 0.380 (no unit)
Quantum shift of free-energy difference: -0.164 meV/unit
Softening with quantum modes: 4.562 %
Softening if 40 meV includes zero point: 5.054 %
Static energy in that convention: 44.422 meV/unit
Rough 1T' density of states: 0.5 /eV/unit
  Electronic free energy: -7.390 meV/unit
  Softening with this term: 3.750 %
Rough 1T' density of states: 1.0 /eV/unit
  Electronic free energy: -14.780 meV/unit
  Softening with this term: 2.913 %
Crossing at fixed softening, DOS 0.5/eV: 949 K
Rough hot 2H gap: 0.8 eV
Rough 2H band-edge density of states: 1.0 /eV/unit
2H electronic free energy: -0.263 meV/unit
Rough lattice constant: 0.352 nm
Area per unit: 0.1073 nm^2
Rough area stiffness: 50 N/m
Area stiffness times area: 33.49 eV/unit
Rough linear expansion: 7.0 1e-6/K
Thermal area strain: 1.54 %
Expansion free energy per phase: -3.971 meV/unit
Assumed extra expansion of 1T': 20 %
Shift from extra expansion: -1.747 meV/unit
Softening with extra expansion: 4.385 %
Assumed Te vacancies per unit: 0.02 (no unit)
Assumed vacancy cost, 1T' minus 2H: -0.5 eV
Shift from vacancies: -10.0 meV/unit
Softening with vacancies: 3.455 %
```
